# Stress decay above a periodic row of edge misfit dislocations: a program that tests the result

```python
"""
Result under test: a periodic row of edge dislocations (spacing p along x,
lines along y, Burgers vector b along x, extra half-planes at z < 0) in an
infinite isotropic body has, for z > 0, with k = 2 pi/p and
D = mu b / (2 pi (1 - nu)),
  s_xx =  D k [1 + sum_m (2 - m k z) exp(-m k z) cos(m k x)]
  s_zz =  D k sum_m m k z exp(-m k z) cos(m k x)
  s_xz = -D k sum_m (1 - m k z) exp(-m k z) sin(m k x),   m = 1, 2, ...
so its laterally varying part decays as (linear in z) * exp(-2 pi z/p).
mu: shear modulus, nu: Poisson ratio, h: height of a free surface,
s: rms error of the dislocation positions.
Dimensionless tests use p = 1 and D = 1.
"""
import numpy as np
from scipy.linalg import schur, expm
from scipy.optimize import brentq

TWO_PI = 2 * np.pi


def edge_stress(x, z):
    """(s_xx, s_zz, s_xz) of one edge dislocation, b along x, D = 1."""
    r4 = (x * x + z * z) ** 2
    return np.array([z * (3 * x * x + z * z),
                     -z * (x * x - z * z),
                     -x * (x * x - z * z)]) / r4


def normal_edge_stress(x, z):
    """The same dislocation turned by 90 degrees, b along z."""
    t = edge_stress(z, -x)
    return np.array([t[1], t[0], -t[2]])


def row_sum(field, x, z, n=4000):
    """Symmetric direct sum over the row; the 1/n tail is extrapolated."""
    parts = []
    for count in (n, 2 * n):
        sites = np.arange(-count, count + 1)
        parts.append(field(x - sites, z).sum(axis=1))
    a1, a2 = n + 0.5, 2 * n + 0.5
    return (a2 * parts[1] - a1 * parts[0]) / (a2 - a1)


def row_series(x, z):
    m = np.arange(1, 80)
    Z = TWO_PI * m * z
    c = np.exp(-Z) * np.cos(TWO_PI * m * x)
    s = np.exp(-Z) * np.sin(TWO_PI * m * x)
    return TWO_PI * np.array([1 + np.sum((2 - Z) * c),
                              np.sum(Z * c), -np.sum((1 - Z) * s)])


def normal_row_series(x, z):
    m = np.arange(1, 80)
    Z = TWO_PI * m * z
    c = np.exp(-Z) * np.cos(TWO_PI * m * x)
    s = np.exp(-Z) * np.sin(TWO_PI * m * x)
    return TWO_PI * np.array([-np.sum((1 - Z) * s),
                              -np.sum((1 + Z) * s), np.sum(Z * c)])


def remainder_bound(Z):
    """Bound on all harmonics of s_xx beyond the first, in units of D k."""
    q = np.exp(-Z)
    return 2 * q**2 / (1 - q) + Z * q**2 * (2 - q) / (1 - q) ** 2


# Direct sums against the series; absolute tolerance set by the sum's tail
for x in (0.0, 0.13, 0.37, 0.5):
    for z in (0.2, 0.5, 1.0, 2.0):
        direct = row_sum(edge_stress, x, z)
        assert np.allclose(direct, row_series(x, z), rtol=0, atol=1e-7)
        turned = row_sum(normal_edge_stress, x, z)
        assert np.allclose(turned, normal_row_series(x, z),
                           rtol=0, atol=1e-7)
        below = row_sum(edge_stress, x, -z)
        assert np.allclose(below, direct * [-1, -1, 1], atol=1e-9)
        Z = TWO_PI * z
        first = (2 - Z) * np.exp(-Z) * np.cos(TWO_PI * x)
        rest = abs(direct[0] / TWO_PI - 1 - first)
        assert rest <= remainder_bound(Z) + 1e-7


# Decay rate from the direct sums, with the series' linear prefactor removed
def lateral_amplitude(z):
    return 0.5 * (row_sum(edge_stress, 0.0, z)[0]
                  - row_sum(edge_stress, 0.5, z)[0])


za, zb = 1.5, 2.0
log_ratio = np.log(lateral_amplitude(za) / lateral_amplitude(zb))
bare_rate = log_ratio / (zb - za)
prefactor_log = np.log((TWO_PI * zb - 2) / (TWO_PI * za - 2))
true_rate = (log_ratio + prefactor_log) / (zb - za)
assert abs(true_rate / TWO_PI - 1) < 1e-4
assert abs(bare_rate / TWO_PI - 1) > 0.05  # the prefactor is needed


# Elasticity solved as a first-order system in Z = k z for one harmonic:
# u_x = U sin kx, u_z = W cos kx, s_xz = k T sin kx, s_zz = k N cos kx
def system_matrix(c):
    c11, c13, c33, c55 = c
    return np.array([[0, 1, 1 / c55, 0],
                     [-c13 / c33, 0, 0, 1 / c33],
                     [c11 - c13**2 / c33, 0, 0, c13 / c33],
                     [0, 0, -1, 0]])


def modes(c, side):
    """Basis of decaying ('lhp') or growing ('rhp') solutions."""
    t, q, count = schur(system_matrix(c), output='real', sort=side)
    assert count == 2
    return q[:, :2], t[:2, :2]


def harmonic_stress(film, substrate, Z, jump, H=None):
    """(s_xx, s_zz, s_xz)/k at Z for a jump of U at Z = 0;
    the film is infinite, or has a free surface at Z = H."""
    qd, td = modes(film, 'lhp')
    ql, _ = modes(substrate, 'rhp')
    if H is None:
        a = np.hstack([qd, -ql])
        sol = np.linalg.solve(a, np.array([jump, 0, 0, 0]))
        v = qd @ expm(td * Z) @ sol[:2]
    else:
        qg, tg = modes(film, 'rhp')
        top = np.hstack([qd, qg @ expm(-tg * H), -ql])
        free = np.hstack([(qd @ expm(td * H))[2:], qg[2:],
                          np.zeros((2, 2))])
        rhs = np.array([jump, 0, 0, 0, 0, 0])
        sol = np.linalg.solve(np.vstack([top, free]), rhs)
        v = (qd @ expm(td * Z) @ sol[:2]
             + qg @ expm(tg * (Z - H)) @ sol[2:4])
    c11, c13, c33, _ = film
    sxx = (c11 - c13**2 / c33) * v[0] + c13 / c33 * v[3]
    return np.array([sxx, v[3], v[2]])


def interface_constants(c11, c12, c44):
    """Cubic constants for x along <110> and z along [001]."""
    return ((c11 + c12 + 2 * c44) / 2, c12, c11, c44)


# Example inputs: rough round values for Ge on Si(001)
b, p = 0.40, 10.0                      # nm
ge_cubic = (130.0, 50.0, 70.0)         # GPa
si_cubic = (170.0, 60.0, 80.0)         # GPa
s = 0.05 * p                           # nm
C11, C12, C44 = ge_cubic
mu = (C11 - C12 + 3 * C44) / 5         # Voigt average
lam = (C11 + 4 * C12 - 2 * C44) / 5
nu = lam / (2 * (lam + mu))
k = TWO_PI / p
D = mu * b / (TWO_PI * (1 - nu))       # GPa nm
Dk = D * k
iso = (lam + 2 * mu, lam, lam + 2 * mu, mu)
ge = interface_constants(*ge_cubic)
si = interface_constants(*si_cubic)
jump = b / np.pi                       # first harmonic of the sawtooth

for Z in (0.5, 2.0, 4.0, 7.0):
    solved = k * harmonic_stress(iso, iso, Z, jump)
    formula = Dk * np.exp(-Z) * np.array([2 - Z, Z, -(1 - Z)])
    assert np.allclose(solved, formula, rtol=1e-6, atol=1e-8)
    surface = k * harmonic_stress(iso, iso, Z, jump, H=Z)
    expected = 4 * Dk * (1 - Z) * np.exp(-Z)
    assert np.allclose(surface, [expected, 0, 0], rtol=1e-6, atol=1e-8)

# Anisotropic decay factors: system eigenvalues against the quartic,
# each conjugate pair ordered by its imaginary part
c11, c13, c33, c55 = ge
quartic = np.roots([c33 * c55, 0,
                    -(c11 * c33 - c13**2 - 2 * c13 * c55), 0,
                    c11 * c55])
quartic = quartic[quartic.real > 0]
quartic = quartic[np.argsort(quartic.imag)]
eig = np.linalg.eigvals(system_matrix(ge))
eig = -eig[eig.real < 0]
eig = eig[np.argsort(eig.imag)]
assert np.allclose(eig, quartic, atol=1e-8)


# Irregular rows: simulated random stress against the power law
def random_rms(D_value, s_value, p_value, z):
    return 0.5 * D_value * s_value * np.sqrt(np.pi / (p_value * z**3))


rng = np.random.default_rng(7)
sites = np.arange(-100, 3101).astype(float)
shifted = sites + 0.05 * rng.standard_normal(sites.size)
points = np.arange(0, 3000, 0.5)
simulation_ratio = []
for z in (1.0, 2.0):
    change = []
    for block in np.array_split(points, 30):
        dx0 = block[:, None] - sites
        dx1 = block[:, None] - shifted
        f0 = z * (3 * dx0**2 + z**2) / (dx0**2 + z**2) ** 2
        f1 = z * (3 * dx1**2 + z**2) / (dx1**2 + z**2) ** 2
        change.append((f1 - f0).sum(axis=1))
    rms = np.std(np.concatenate(change))
    simulation_ratio.append(rms / random_rms(1, 0.05, 1, z))
    # about a thousand independent samples: a few per cent of scatter
    assert abs(simulation_ratio[-1] - 1) < 0.12


def first_harmonic(z):
    return Dk * (2 - k * z) * np.exp(-k * z)


crossover = brentq(lambda z: random_rms(D, s, p, z)
                   - abs(first_harmonic(z)) / np.sqrt(2), 5.0, 20.0)

print(f"b = {b:.2f} nm, p = {p:.1f} nm, b/p = {100*b/p:.1f} %")
print("Ge C11, C12, C44 (rough, GPa):", *ge_cubic)
print("Si C11, C12, C44 (rough, GPa):", *si_cubic)
print(f"isotropic average: mu = {mu:.1f} GPa, nu = {nu:.3f}")
print(f"k = {k:.4f} 1/nm, decay length 1/k = {1/k:.3f} nm")
print(f"D = {D:.3f} GPa nm")
print(f"mean s_xx, infinite body: Dk = {Dk:.3f} GPa")
print(f"mean s_xx, film on thick substrate: 2Dk = {2*Dk:.3f} GPa")
print(f"first harmonic of s_xx vanishes at z = {p/np.pi:.3f} nm")
print(f"rate from direct sums, 1.5p to 2p: {true_rate/TWO_PI:.6f} k")
print(f"same with prefactor ignored: {bare_rate/TWO_PI:.4f} k")
print("stresses in MPa; signed amplitudes multiply cos(kx):")
for z in (5.0, 10.0, 20.0):
    Z = k * z
    crest = D / p * row_sum(edge_stress, 0.0, z / p)[0] - Dk
    free = k * harmonic_stress(iso, iso, Z, jump, H=Z)[0]
    aniso = k * harmonic_stress(ge, ge, Z, jump)[0]
    on_si = k * harmonic_stress(ge, si, Z, jump)[0]
    full = k * harmonic_stress(ge, si, Z, jump, H=Z)[0]
    second = 2 * nu * Dk * np.exp(-Z)
    print(f"z = {z:.0f} nm: kz = {Z:.3f}, exp(-kz) = {np.exp(-Z):.3e}")
    print(f"  s_xx first harmonic: {1e3*first_harmonic(z):.4g} MPa")
    print(f"  s_xx(x=0) - mean, direct sum: {1e3*crest:.4g} MPa")
    print(f"  bound on higher harmonics: "
          f"{1e3*Dk*remainder_bound(Z):.3g} MPa")
    print(f"  isotropic, free surface at this z: {1e3*free:.4g} MPa")
    print(f"  cubic Ge throughout, infinite: {1e3*aniso:.4g} MPa")
    print(f"  cubic Ge on cubic Si, infinite: {1e3*on_si:.4g} MPa")
    print(f"  cubic Ge on Si, free surface here: {1e3*full:.4g} MPa")
    print(f"  s_xx from orthogonal row, isotropic, infinite, cos(ky): {1e3*second:.4g} MPa")
    print(f"  rms random s_xx, isotropic, infinite, s = {s:.1f} nm: "
          f"{1e3*random_rms(D, s, p, z):.4g} MPa")
print(f"cubic Ge decay factor: {eig[0].real:.3f} "
      f"+/- {abs(eig[0].imag):.3f} i (isotropic: 1)")
print("simulated/predicted random rms at z = p, 2p: "
      f"{simulation_ratio[0]:.3f}, {simulation_ratio[1]:.3f}")
print(f"random rms stays above first-harmonic rms beyond z = {crossover:.2f} nm")
print("tests ok")
```

Printed output:

```
b = 0.40 nm, p = 10.0 nm, b/p = 4.0 %
Ge C11, C12, C44 (rough, GPa): 130.0 50.0 70.0
Si C11, C12, C44 (rough, GPa): 170.0 60.0 80.0
isotropic average: mu = 58.0 GPa, nu = 0.198
k = 0.6283 1/nm, decay length 1/k = 1.592 nm
D = 4.604 GPa nm
mean s_xx, infinite body: Dk = 2.892 GPa
mean s_xx, film on thick substrate: 2Dk = 5.785 GPa
first harmonic of s_xx vanishes at z = 3.183 nm
rate from direct sums, 1.5p to 2p: 1.000000 k
same with prefactor ignored: 0.8877 k
stresses in MPa; signed amplitudes multiply cos(kx):
z = 5 nm: kz = 3.142, exp(-kz) = 4.321e-02
  s_xx first harmonic: -142.7 MPa
  s_xx(x=0) - mean, direct sum: -167.7 MPa
  bound on higher harmonics: 47.6 MPa
  isotropic, free surface at this z: -1071 MPa
  cubic Ge throughout, infinite: -199.1 MPa
  cubic Ge on cubic Si, infinite: -204.1 MPa
  cubic Ge on Si, free surface here: -1177 MPa
  s_xx from orthogonal row, isotropic, infinite, cos(ky): 49.48 MPa
  rms random s_xx, isotropic, infinite, s = 0.5 nm: 57.7 MPa
z = 10 nm: kz = 6.283, exp(-kz) = 1.867e-03
  s_xx first harmonic: -23.14 MPa
  s_xx(x=0) - mean, direct sum: -23.24 MPa
  bound on higher harmonics: 0.147 MPa
  isotropic, free surface at this z: -114.1 MPa
  cubic Ge throughout, infinite: -16.7 MPa
  cubic Ge on cubic Si, infinite: -17.87 MPa
  cubic Ge on Si, free surface here: -38.07 MPa
  s_xx from orthogonal row, isotropic, infinite, cos(ky): 2.138 MPa
  rms random s_xx, isotropic, infinite, s = 0.5 nm: 20.4 MPa
z = 20 nm: kz = 12.566, exp(-kz) = 3.487e-06
  s_xx first harmonic: -0.1066 MPa
  s_xx(x=0) - mean, direct sum: -0.1066 MPa
  bound on higher harmonics: 9.54e-07 MPa
  isotropic, free surface at this z: -0.4667 MPa
  cubic Ge throughout, infinite: 0.04944 MPa
  cubic Ge on cubic Si, infinite: 0.05285 MPa
  cubic Ge on Si, free surface here: 0.1168 MPa
  s_xx from orthogonal row, isotropic, infinite, cos(ky): 0.003993 MPa
  rms random s_xx, isotropic, infinite, s = 0.5 nm: 7.212 MPa
cubic Ge decay factor: 0.930 +/- 0.494 i (isotropic: 1)
simulated/predicted random rms at z = p, 2p: 0.975, 1.028
random rms stays above first-harmonic rms beyond z = 9.31 nm
tests ok
```
